# X-ray reflectivity of an alumina–hafnia nanolaminate: Parratt's recursion and transfer matrices

## What symmetry fixes

A stack of flat, laterally uniform layers looks the same after any shift along its surface. An incident plane wave therefore keeps its in-plane wave number throughout the stack, and only the dependence on depth $z$ remains to be found. For an electric field parallel to the surface, the case treated here, each layer is then described by a normal wave number $k_j$ and a thickness $d_j$ alone.

The reflection amplitude has no dimension. If all lengths are multiplied by a factor $s$ and all wave numbers divided by $s$, it cannot change. Hence a single interface can contribute only a function of the ratio $k_j/k_{j+1}$, and a thickness can enter only through products such as $k_jd_j$.

Linearity fixes more. A second-order wave equation has two independent solutions in each layer, one wave travelling down and one travelling up. Their common scale is set by the incident beam, so the reflection needs just one complex number per layer, the ratio of the two waves. A linear map of two amplitudes acts on their ratio as

$$X\mapsto \frac{a+bX}{c+dX}.$$

The algorithm can therefore be a chain of such fractions. What remains is to find the coefficients and to arrange the chain so that a computer can evaluate it.

## The wave equation and the stack

Let $z$ increase into the sample, let the time factor be $e^{-i\omega t}$, and let the electric field lie parallel to the surface (s polarization). With grazing angle $\theta$ and $k_0=2\pi/\lambda$, the field is $E(z)e^{ik_0x\cos\theta}$. Maxwell's equations give

$$E''+k_0^2(\varepsilon-\cos^2\theta)E=0 .$$

For free electrons of density $n$, $\varepsilon=1-ne^2/(\varepsilon_0m\omega^2)$. In terms of the classical electron radius $r_e=e^2/(4\pi\varepsilon_0mc^2)$ this is $1-\lambda^2r_en/\pi$. Binding and absorption replace $n$ by a sum over atoms of density $n_a$:

$$\varepsilon=1-\frac{\lambda^2\rho}{\pi},\qquad \rho=r_e\sum_a n_a(f_{1a}-if_{2a}).$$

The minus sign before $f_2>0$ makes $\operatorname{Im}\varepsilon$ positive, which means absorption for this time factor. Since $k_0^2\lambda^2/\pi=4\pi$,

$$E''+k_j^2E=0,\qquad k_j^2=k_0^2\sin^2\theta-4\pi\rho_j,\qquad \operatorname{Im}k_j\ge0 .$$

The field $E$ is continuous at an interface. So is $E'$, because it is proportional to the tangential magnetic field.

The example has five bilayers on silicon, each with 2 nm HfO$_2$ above 4 nm Al$_2$O$_3$. The period is $\Lambda=6$ nm, the total thickness 30 nm, and the top layer HfO$_2$. The wavelength is 0.15406 nm, the Cu K$\alpha_1$ line. Medium 0 is vacuum, media 1 to $N=10$ are the layers, and medium $N+1$ is the substrate, from which no wave returns.

Rough densities of 9.5, 3.0 and 2.33 g/cm$^3$ are taken for HfO$_2$, Al$_2$O$_3$ and Si. The rough scattering factors $(f_1,f_2)$ are (66, 5) for Hf, (13.2, 0.25) for Al, (14.25, 0.33) for Si and (8.05, 0.03) for O. For HfO$_2$ the density corresponds to 27.18 formula units per nm$^3$, each with $f_1=66+2(8.05)=82.1$, so

$$\operatorname{Re}\rho=(2.818\times10^{-6})(27.18)(82.1)=6.29\times10^{-3}\ \text{nm}^{-2}.$$

The values for Al$_2$O$_3$ and Si are $2.52\times10^{-3}$ and $2.01\times10^{-3}$ nm$^{-2}$. Setting $k_j^2=0$ without absorption gives the critical angle, $\sin^2\theta_c=\lambda^2\operatorname{Re}\rho/\pi$, which is 0.395° for HfO$_2$.

## First attempt: add the echoes

At one interface, let a downward wave of unit amplitude produce a reflected wave $r$ and a transmitted wave $t$. Continuity of $E$ and $E'$ gives $1+r=t$ and $k_j(1-r)=k_{j+1}t$. Eliminating $t$,

$$r_j=\frac{k_j-k_{j+1}}{k_j+k_{j+1}} .$$

This depends on the ratio of wave numbers alone, as required. The naive scheme adds one echo from each interface, delayed by the round trip to it:

$$S=\sum_{j=0}^{N} r_j\prod_{l=1}^{j}e^{2ik_ld_l}.$$

Its fault shows at grazing incidence. As $\theta\to0$, $k_0\sin\theta\to0$ and the surface coefficient tends to $-1$, so that everything is reflected before it enters. The deeper echoes remain in the sum, however, and $S$ does not tend to $-1$ unless they happen to cancel.

The fault is also visible at the first Bragg peak, which a scan of the full calculation places at 0.7903°. There the round-trip factors are $u_H=-0.3620+0.9109i$ for HfO$_2$ and $u_A=-0.4281-0.9007i$ for Al$_2$O$_3$. Their product is $P=0.9754-0.0639i$. The internal interfaces have coefficients $\mp g$ with $g=0.0453-0.0048i$, the minus sign holding where HfO$_2$ lies above Al$_2$O$_3$. Their echoes add to

$$-g\left[u_H(1+P+\dots+P^4)-(P+\dots+P^4)\right]=0.1966-0.2558i .$$

The surface adds $0.0717-0.0051i$. The substrate adds $P^5(-0.0057-0.0002i)=-0.0048+0.0015i$. Thus $S=0.2634-0.2594i$ and $|S|^2=0.137$, whereas the full calculation below gives 0.126. The echo sum is 8% too high relative to the full value, because it omits transmission losses and repeated reflections.

## The repair: carry a ratio upward

Let $X_j$ be the ratio of the upward to the downward wave in medium $j$, just above its lower interface. Let $Y$ be the same ratio just below that interface, at the top of medium $j+1$. Going from the bottom of layer $j+1$ to its top, the upward wave gains $e^{ik_{j+1}d_{j+1}}$, while the downward wave is divided by the same factor, since we move against its travel. Therefore

$$Y=X_{j+1}e^{2ik_{j+1}d_{j+1}} .$$

With downward amplitudes $A$ above and $B$ below, continuity of $E$ and $E'$ reads

$$A(1+X_j)=B(1+Y),\qquad k_jA(1-X_j)=k_{j+1}B(1-Y).$$

Dividing the second equation by the first removes both amplitudes:

$$\frac{1-X_j}{1+X_j}=w,\qquad w=\frac{k_{j+1}(1-Y)}{k_j(1+Y)} .$$

Hence $X_j=(1-w)/(1+w)$, or

$$X_j=\frac{k_j(1+Y)-k_{j+1}(1-Y)}{k_j(1+Y)+k_{j+1}(1-Y)}
=\frac{(k_j-k_{j+1})+(k_j+k_{j+1})Y}{(k_j+k_{j+1})+(k_j-k_{j+1})Y}.$$

Dividing numerator and denominator by $k_j+k_{j+1}$ gives Parratt's recursion,

$$\boxed{X_j=\frac{r_j+Y}{1+r_jY}},\qquad X_{N+1}=0,\qquad R=|X_0|^2 .$$

It must start at the substrate, the one place where the ratio is known beforehand.

To see what has been repaired, use $r+Y=r(1+rY)+(1-r^2)Y$ to write

$$X=r+\frac{(1-r^2)Y}{1+rY}=r+(1-r^2)Y\left[1-rY+(rY)^2-\dots\right],$$

where the series needs $|rY|<1$. The factor $1-r^2$ is the product of the two transmissions, $1+r$ going down and $1-r$ coming up. Each further term is one more reflection back into the stack. Dropping all of these corrections returns the echo sum. The grazing limit is now right as well: for $r_0\to-1$ and $Y\ne1$, $X_0\to(Y-1)/(1-Y)=-1$.

## The other road: transfer matrices

One can instead avoid travelling waves and carry the field and its derivative. The solution of $E''=-k^2E$ with given values at the bottom of a layer, evaluated a distance $d$ higher, is

$$\begin{pmatrix}E\\E'\end{pmatrix}_{\rm top}=
\begin{pmatrix}\cos kd&-\sin(kd)/k\\ k\sin kd&\cos kd\end{pmatrix}
\begin{pmatrix}E\\E'\end{pmatrix}_{\rm bottom}.$$

Since $E$ and $E'$ are continuous, sharp interfaces need no matrices of their own. The ordered product, with the top layer's matrix on the left, acts on the substrate vector $(1,ik_{N+1})$. In a medium with wave number $k_a$, waves $A$ down and $AX$ up give $E=A(1+X)$ and $E'=ik_aA(1-X)$, from which

$$X=\frac{ik_aE-E'}{ik_aE+E'} .$$

Equality with the recursion follows by induction. At the substrate both schemes start from $X=0$. Suppose that at the bottom of a layer $b$ the matrix scheme has a vector proportional to $(1+X,\ ik_b(1-X))$, with $X$ the recursion's value. Write $p=e^{ik_bd}=\cos k_bd+i\sin k_bd$. The first row of the matrix gives

$$E=(1+X)\cos k_bd-i(1-X)\sin k_bd=p^{-1}+pX .$$

The second row gives

$$E'=k_b(1+X)\sin k_bd+ik_b(1-X)\cos k_bd=ik_b(p^{-1}-pX).$$

With $Y=p^2X$ these become $E=p^{-1}(1+Y)$ and $E'=ik_bp^{-1}(1-Y)$. Reading the ratio in the medium $a$ above, the common factor $ip^{-1}$ cancels:

$$X_a=\frac{k_a(1+Y)-k_b(1-Y)}{k_a(1+Y)+k_b(1-Y)} .$$

This is the fraction that led to Parratt's formula, so one matrix and one reading of the ratio make one recursion step. The argument nowhere assumes that $k$ is real. It holds with absorption and on both sides of the critical angle, as long as the denominators do not vanish.

In double precision, at 2951 equally spaced angles from 0.05° to 3.0°, the two amplitudes for the example differ by at most $8\times10^{-16}$. A direct Runge–Kutta integration of the wave equation, at the first two Bragg peaks and the deepest minimum between them, agrees with the recursion to $2\times10^{-12}$ in amplitude.

## What the matrices teach, and where they break

The matrix entries do not change when $k$ is replaced by $-k$. In exact arithmetic the choice of square root in an interior layer is therefore immaterial. Numerically the recursion still needs $\operatorname{Im}k\ge0$ there, since the other root makes $e^{2ikd}$ grow and overflow in a thick evanescent layer. The substrate enters through $ik_{N+1}$, which does change sign; there $\operatorname{Im}k\ge0$ is needed so that the field decays with depth.

The matrices also explain total reflection. Without absorption each $k_j^2$ is real, and so are all matrix entries, even where $k_j$ is imaginary. Below the substrate's critical angle $k_{N+1}=i\kappa$, and the starting vector $(1,-\kappa)$ is real. Then $E$ and $E'$ are real at the surface, the numerator of $X_0$ is minus the complex conjugate of its denominator, and $R=1$. Absorption lowers this: the example has $R=0.92$ at 0.2°.

The weakness of the plain matrix product is numerical. In an evanescent layer $\cos kd$ grows as $\tfrac12e^{\operatorname{Im}(k)d}$. For a 5000 nm HfO$_2$ film at 0.1° the exponent is 1360, and $e^{1360}\approx10^{590}$ exceeds the double-precision limit of about $10^{308}$. The product overflows although the answer is harmless.

The cure is to multiply each matrix by $p=e^{ikd}$, whose modulus is at most one. The entries then contain

$$p\cos kd=\frac{1+p^2}{2},\qquad p\sin kd=\frac{p^2-1}{2i},$$

and the extra factor cancels in the ratio. Parratt's recursion has this scaling built in, since it contains only $p^2$. For the thick film $p^2\to0$, so $Y\to0$ and $X_0\to r_0$: the substrate becomes invisible. The result, $R=0.968$, is that of bulk HfO$_2$.

## The recursion at work

At the first peak the normal wave numbers are 0.5625 nm$^{-1}$ in vacuum, $0.4873+0.0050i$ in HfO$_2$, $0.5336+0.0003i$ in Al$_2$O$_3$ and $0.5396+0.0005i$ in Si.

The lowest interface gives $X_{10}=r_{10}=-0.00565-0.00018i$. Multiplication by $u_A$ gives $Y=0.00226+0.00517i$. With $r_9=-0.04534+0.00479i$,

$$X_9=\frac{-0.04308+0.00996i}{0.99987-0.00022i}=-0.0431+0.0100i .$$

Eight more steps lead to $X_1=-0.3023-0.0861i$. The top layer turns this into $Y=u_HX_1=0.1878-0.2442i$, and with $r_0=0.0717-0.0051i$

$$X_0=\frac{0.2595-0.2493i}{1.0122-0.0185i}=0.2608-0.2416i,\qquad R=0.126 .$$

Along the way $|X_j|^2$ is 0.0050, 0.0203, 0.0449 and 0.0769 at $j=8,6,4,2$. In amplitude these are 0.070, 0.143, 0.212 and 0.277, so the four bilayers contribute nearly equal amounts, and from the second bilayer on the contributions slowly fall. Absorption ($|P|=0.977$ per period) and the losses contained in the recursion both act in this direction.

## Reading the period from the peaks

Echoes from successive periods add in phase when the round-trip phase is $2\pi m$. If the period is treated as a medium with the mean density $\bar\rho$, this means $\bar k\Lambda=m\pi$, with $\bar k^2=k_0^2\sin^2\theta-4\pi\operatorname{Re}\bar\rho$. Solving for the angle,

$$\sin^2\theta_m=\left(\frac{m\lambda}{2\Lambda}\right)^2+\frac{\lambda^2\operatorname{Re}\bar\rho}{\pi}.$$

Here $\operatorname{Re}\bar\rho=(2\times6.288+4\times2.524)\times10^{-3}/6=3.78\times10^{-3}$ nm$^{-2}$. For $m=1$ the two terms are $1.648\times10^{-4}$ and $0.285\times10^{-4}$, and the angle is 0.797°; for $m=2$ it is 1.503°. The calculated maxima lie lower, at 0.790° and 1.486°, with $R=0.126$ and 0.0102.

In this five-period stack the shift comes mainly from the small number of periods. In single scattering, $M$ periods give the factor $\sin^2(M\pi u)/\sin^2(\pi u)\approx M^2[1-(M^2-1)\pi^2u^2/3]$, where $u$ is the departure of $\bar k\Lambda/\pi$ from $m$. A slowly varying factor $1+su$ moves the maximum to

$$u\approx\frac{3s}{2\pi^2(M^2-1)} .$$

Two such factors are known. First, $r=(k_a^2-k_b^2)/(k_a+k_b)^2$ makes $|r|^2$ fall as $k^{-4}$, which contributes $-4/m=-2$ to $s$ at the second peak. Second, the two interfaces of one period interfere as $\sin^2(k_Hd_H)$, with $k_H$ and $d_H$ the wave number and thickness of HfO$_2$. Since $d_H/\Lambda=1/3$, this contributes about $(2\pi/3)\cot(2\pi/3)=-1.21$. With $s=-3.21$ the estimate is $u=-0.020$ for $M=5$, and the calculated value is $-0.024$. For $M=20$ they are $-0.0012$ and $-0.0019$. The estimate omits absorption and interference with the surface and substrate echoes, so it is only a guide. At the first peak, where $s=-4+1.21=-2.79$, it gives $-0.018$ for $M=5$, against a calculated $-0.010$. Placing the same bilayers between two half-spaces of Al$_2$O$_3$, which removes the surface and substrate echoes, gives $-0.019$. More periods do not remove the shift of the first peak: it is $-0.008$ for $M=20$ and $-0.016$ for $M=200$. Without absorption these values would be only $-0.0010$ and $-0.0005$, the latter within a nearly flat top where $R$ is close to 1.

For metrology this matters at the per cent level. Bragg's law without refraction, $\Lambda=m\lambda/(2\sin\theta)$, returns 5.58 nm from the first peak and 5.94 nm from the second. The corrected law returns 6.06 and 6.07 nm. The true value is 6 nm. More bilayers do not cure the error at the first peak, where the corrected law would return 6.10 nm for $M=200$, so the whole curve should be fitted.

## What a real laminate changes

Layers a few nanometres thick are within the normal range of atomic layer deposition, and the oxide densities used here are rough values for amorphous films, below those of the crystals. Of the changes tabulated below, grading of the interfaces matters most at the second peak. To size it, the density steps were replaced by error-function profiles of rough width $\sigma=0.4$ nm, cut into 0.02 nm slices and passed through the same recursion. The following changes in $R$ are relative to the sharp stack, at the fixed angles of peak 1, the deepest minimum between the peaks (1.363°, $R=4.8\times10^{-5}$) and peak 2:

| Change | Peak 1 | Minimum | Peak 2 |
|---|---|---|---|
| Grading, 0.4 nm | −15% | −45% | −49% |
| HfO$_2$ density 5% lower | −14% | −2% | −15% |
| Native SiO$_2$, 1 nm | −0.5% | −18% | −0.04% |
| Angular spread, 0.02° FWHM | −1.1% | +185% | −1.2% |
| K$\alpha_2$ at half weight | −0.02% | +9 to +10% | −0.07% |

The loss from grading can be understood. Gaussian smoothing multiplies the Fourier component of $\rho(z)$ at $q$ by $e^{-q^2\sigma^2/2}$, and in single scattering the intensity follows its square. With $q=2\pi m/\Lambda$ the factors are 0.84 and 0.50; the full calculation gives 0.85 and 0.51. The density error acts through the contrast between the oxides: 5% of 6.29 is 0.31, which is 8% of the difference $6.29-2.52$, and squaring gives a loss of about 16%.

Grading and too low an HfO$_2$ density thus both lower the peaks, but grading weighs far more on the second, while the density acts almost equally on both. A density 5% higher instead raises them, by 14% and 16%. Comparing the two orders helps to separate grading from density. The division of the period between the oxides must be fitted too: with 2.2 nm of HfO$_2$ and 3.8 nm of Al$_2$O$_3$, the second peak falls by 22% while the first rises by 10%. The minimum is a poor place to judge the film unless the instrument's angular spread is included in the model.

For p polarization the continuous quantities are the magnetic field $H$ and $H'/\varepsilon$, so $k_j/\varepsilon_j$ replaces $k_j$ in $r_j$; this changes $R$ by less than 0.3% at the three angles. Finally, a beam 0.1 mm wide with uniform intensity across its width overfills a 20 mm sample below 0.286°. At 0.2° the sample catches $20\sin(0.2^\circ)/0.1=70\%$ of the beam, and the plateau must be corrected for this before it is compared with the calculated curve.
